# Boundary-integral evolution of steep stressed surfaces up to a resolution limit: verification in Python

```python
"""
RESULT UNDER TEST
A periodic boundary-integral solver gives the tangential stress on a steep,
traction-free surface. Coupled to surface diffusion and arclength remeshing,
it follows groove growth while conserving mass, and stops before the groove
radius falls below four mesh spacings.

Symbols: z=x+iy surface, alpha periodic label, kappa curvature (peak > 0),
sigma tangential stress / remote stress, lam = w0/(gamma*k),
mu = kappa + lam*sigma**2, normal velocity = second arclength derivative of mu.
Length unit 1/k, time unit 1/(B*gamma*k**4); the period is 2*pi.
The solid lies below the surface. Plane strain, equal film/substrate moduli.
"""
from functools import lru_cache
import numpy as np
import sympy as sp
from scipy.constants import giga, nano, hour
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq
from scipy.special import ellipe

PI = np.pi
LIMIT = 0.25


@lru_cache(None)
def grid(n):
    """Odd periodic grid, Fourier wavenumbers and differentiation matrix."""
    assert n % 2 == 1
    j = np.arange(n)
    d = j[:, None] - j[None, :]
    s = np.sin(PI * d / n)
    np.fill_diagonal(s, 1.0)
    D = 0.5 * np.where(d % 2 == 0, 1.0, -1.0) / s
    np.fill_diagonal(D, 0.0)
    return 2 * PI * j / n, np.fft.fftfreq(n, 1 / n), D


@lru_cache(None)
def abs_derivative(n):
    """Matrix multiplying each Fourier mode by its absolute wavenumber."""
    k = grid(n)[1]
    return np.fft.ifft(abs(k)[:, None] * np.fft.fft(np.eye(n), axis=0),
                       axis=0).real


def geometry(z):
    alpha, _, D = grid(len(z))
    za = 1 + D @ (z - alpha)
    zaa = D @ za
    g = abs(za)
    kappa = -(np.conj(za) * zaa).imag / g**3
    return za, zaa, g, kappa


def surface_stress(z):
    """Solve the second-kind equation for the periodic complex potential."""
    n = len(z)
    _, _, D = grid(n)
    za, zaa, _, _ = geometry(z)
    w = (z[None, :] - z[:, None]) / 2
    np.fill_diagonal(w, 1.0)
    cot = 0.5 / np.tan(w)
    K = (cot * za[None, :]).imag
    np.fill_diagonal(K, (zaa / (2 * za)).imag)
    y = z.imag
    A = (y[None, :] - y[:, None]) * cot
    np.fill_diagonal(A, za.imag / za)
    P = 2 * np.eye(n) + 4 / n * K
    Q = -4 / n * (A @ D)
    rhs = 1j * y + 2 / n * (A @ za)
    M = np.block([[P + Q.real, -Q.imag], [Q.imag, Q.real - P]])
    uv = np.linalg.solve(M, np.concatenate([rhs.real, rhs.imag]))
    f = uv[:n] + 1j * uv[n:]
    return 1 + 4 * ((D @ f) / za).real


def remesh(z):
    """Place nodes at equal arclength on the Fourier interpolant."""
    n = len(z)
    alpha, k, _ = grid(n)
    g = geometry(z)[2]
    gh = np.fft.fft(g) / n
    mean = gh[0].real
    integral = np.zeros(n, complex)
    integral[1:] = gh[1:] / (1j * k[1:])
    offset = integral.sum().real
    nodes = mean * alpha + (np.fft.ifft(integral) * n).real - offset
    target = mean * alpha
    a = np.interp(target, np.append(nodes, 2 * PI * mean),
                  np.append(alpha, 2 * PI))
    for _ in range(20):
        E = np.exp(1j * np.outer(a, k))
        da = (mean * a + (E @ integral).real - offset - target) / (E @ gh).real
        a = a - da
        if np.max(abs(da)) < 1e-11:
            break
    E = np.exp(1j * np.outer(a, k))
    return a + E @ (np.fft.fft(z - alpha) / n), a


def tidy(z):
    """Damp the highest modes (repeated calls reach lower ones), then remesh."""
    alpha, k, _ = grid(len(z))
    filt = np.exp(-36 * (abs(k) / abs(k).max())**36)
    return remesh(alpha + np.fft.ifft(filt * np.fft.fft(z - alpha)))[0]


def mean_height(z):
    return np.mean(z.imag * geometry(z)[0].real)


def flow_parts(z, lam):
    """Normal, explicit velocity and approximate minus-Jacobian."""
    n = len(z)
    D = grid(n)[2]
    za, _, g, kappa = geometry(z)
    sigma = surface_stress(z)
    mu = kappa + lam * sigma**2
    Ds = D / g[:, None]
    D2 = Ds @ Ds
    elastic = (4 * lam * sigma[:, None] * abs_derivative(n)
               * sigma[None, :] / np.mean(g))
    return 1j * za / g, D2 @ mu, D2 @ (D2 + np.diag(kappa**2) + elastic)


def implicit_move(z, parts, dt):
    normal, force, J = parts
    return z + dt * normal * np.linalg.solve(np.eye(len(z)) + dt * J, force)


def time_step(z, dt, lam):
    parts = flow_parts(z, lam)
    full = implicit_move(z, parts, dt)
    half = implicit_move(z, parts, dt / 2)
    two = implicit_move(half, flow_parts(half, lam), dt / 2)
    return 2 * two - full, np.max(abs(two - full))


def resolution(z):
    _, _, g, kappa = geometry(z)
    return 2 * PI * np.mean(g) / len(z) * np.max(abs(kappa))


def cosine_surface(n, amplitude):
    alpha = grid(n)[0]
    return alpha - 1j * amplitude * np.cos(alpha)


def evolve(n, amplitude, lam, tol):
    z = tidy(cosine_surface(n, amplitude))
    start_height = mean_height(z)
    t, dt = 0.0, 0.01
    times, states = [t], [z]
    reason = "step count"
    for _ in range(2000):
        trial, err = time_step(z, dt, lam)
        if not np.isfinite(err):
            dt *= 0.3
            continue
        factor = 0.9 * np.sqrt(tol / max(err, 1e-15))
        if err > tol:
            dt *= max(0.3, factor)
            continue
        trial = tidy(trial)
        if not np.all(np.isfinite(trial)):
            dt *= 0.3
            continue
        if abs(mean_height(trial) - start_height) > 1e-3:
            reason = "mass"
            break
        if resolution(trial) > LIMIT:
            if dt < 2e-4:
                reason = "curvature"
                break
            dt *= 0.3
            continue
        z, t = trial, t + dt
        times.append(t)
        states.append(z)
        dt = min(0.1, dt * min(1.5, factor))
    detail = (f"N={n}, {reason}, t={t:.6f}, dt={dt:.2e}, accepted={len(times)-1}, "
              f"depth={-z[0].imag:.5f}, ds*curvature={resolution(z):.4f}")
    assert reason == "curvature", detail
    return np.array(times), states


def airy_solution(z, modes=30):
    """Independent least-squares solution for an even surface.
    Returns surface stress and the constant vertical Airy gradient."""
    x, y = z.real[:, None], z.imag[:, None]
    m = np.arange(1, modes + 1)[None, :]
    e = np.exp(m * (y - y.max()))
    c, s = e * np.cos(m * x), e * np.sin(m * x)
    zero = np.zeros_like(x)
    M = np.vstack([np.hstack([-s, -y * s, zero]),
                   np.hstack([c, (1 / m + y) * c, zero - 1])])
    rhs = np.concatenate([zero[:, 0], -y[:, 0]])
    q = np.linalg.lstsq(M, rhs, rcond=None)[0]
    return 1 + 2 * c @ q[modes:2 * modes], q[-1]


# Energy density with a prescribed out-of-plane elastic strain.
E_, nu_, st, sz, ez = sp.symbols("E nu st sz ez")
sz_value = sp.solve(sp.Eq((sz - nu_ * st) / E_, ez), sz)[0]
density = (st * (st - nu_ * sz_value) / E_ + sz_value * ez) / 2
variable_part = sp.expand(density - (1 - nu_**2) * st**2 / (2 * E_))
assert sp.simplify(sp.diff(variable_part, st)) == 0

# Boundary-integral stress against the independent Airy solution.
z_test = cosine_surface(129, 0.25)
stress_bie = surface_stress(z_test)
stress_airy, _ = airy_solution(z_test)
airy_error = np.max(abs(stress_bie - stress_airy))
assert airy_error < 1e-5

# Shape derivative of the elastic energy, unit far stress and strain.
da = 1e-3
dU = PI * (airy_solution(cosine_surface(129, 0.25 + da))[1]
           - airy_solution(cosine_surface(129, 0.25 - da))[1]) / (2 * da)
dU_surface = 2 * PI * np.mean(-0.5 * stress_bie**2 * np.cos(grid(129)[0]))
assert abs(dU - dU_surface) < 1e-4 * abs(dU_surface)

# Short-wave elastic response against finite differences on a steep surface.
z_arc = tidy(cosine_surface(129, 0.3))
za_arc, _, g_arc, _ = geometry(z_arc)
sigma_arc = surface_stress(z_arc)
response_rows = []
for mode in (12, 24):
    bump = np.cos(mode * grid(129)[0])
    shift = 1e-5 * bump * 1j * za_arc / g_arc
    measured = (surface_stress(z_arc + shift)
                - surface_stress(z_arc - shift)) / 2e-5
    predicted = -2 * abs_derivative(129) @ (sigma_arc * bump) / np.mean(g_arc)
    response_rows.append((mode, np.linalg.norm(measured - predicted)
                          / np.linalg.norm(measured)))
assert response_rows[0][1] < 0.2
assert response_rows[1][1] < 0.7 * response_rows[0][1]

# Cycloid stress on equal-arclength meshes, including under-resolved ones.
n_cyc = 97
alpha_cyc = grid(n_cyc)[0]


def cycloid_length(b):
    return 4 * (1 + b) * ellipe(4 * b / (1 + b)**2)


cycloid_rows = []
for wanted in (LIMIT, 0.5, 1.0):
    b = brentq(lambda q: cycloid_length(q) / n_cyc * q / (1 - q)**2 - wanted,
               0.01, 0.97)
    zc = alpha_cyc - b * np.sin(alpha_cyc) - 1j * b * np.cos(alpha_cyc)
    zc, xi = remesh(zc)
    exact = (1 - b**2) / (1 + b**2 - 2 * b * np.cos(xi))
    error = np.max(abs(surface_stress(zc) - exact)) / exact.max()
    cycloid_rows.append((wanted, b, exact.max(), error))
assert cycloid_rows[0][3] < 1e-2
assert cycloid_rows[2][3] > 10 * cycloid_rows[0][3]

# Linear growth, decay and fastest wavelength from the full evolution code.
growth_rows = []
for ratio in (0.65, 0.75, 0.85, 1.10):
    z = tidy(cosine_surface(33, 1e-4))
    first = abs(np.fft.fft(z.imag)[1])
    for _ in range(20):
        z = tidy(time_step(z, 0.02, 1 / (4 * ratio))[0])
    measured = np.log(abs(np.fft.fft(z.imag)[1]) / first) / 0.4
    assert abs(measured - (1 / ratio - 1)) < 2e-3
    growth_rows.append((ratio, measured, 1 / ratio - 1))
physical_rates = [r**4 * rate for r, rate, _ in growth_rows]
assert np.argmax(physical_rates) == 1

# Mass error must fall when the fixed time step is halved.
drifts = []
for steps in (20, 40):
    z = tidy(cosine_surface(49, 0.3))
    initial = mean_height(z)
    for _ in range(steps):
        z = tidy(time_step(z, 0.1 / steps, 1 / 3)[0])
    drifts.append(abs(mean_height(z) - initial))
assert drifts[0] > 2.5 * drifts[1], drifts

# Nonlinear free-energy loss against surface dissipation.
lam = 1 / 3


def free_energy(z):
    return 2 * PI * np.mean(geometry(z)[2]) + 2 * lam * PI * airy_solution(z)[1]


z = tidy(cosine_surface(129, 0.3))
for _ in range(10):
    z = tidy(time_step(z, 0.005, lam)[0])
middle = tidy(time_step(z, 0.005, lam)[0])
last = tidy(time_step(middle, 0.005, lam)[0])
energy_rate = (free_energy(last) - free_energy(z)) / 0.01
_, _, g_mid, kap_mid = geometry(middle)
mu_mid = kap_mid + lam * surface_stress(middle)**2
dissipation = 2 * PI * np.mean((grid(129)[2] @ mu_mid)**2 / g_mid)
assert abs(energy_rate + dissipation) < 1e-2 * dissipation

# Worked example with round model parameters.
young, poisson, stress0, gamma = 100 * giga, 0.25, 1 * giga, 1.0
B_gamma = 1e-32
w0 = (1 - poisson**2) * stress0**2 / (2 * young)
k_critical = 4 * w0 / gamma
k = 0.75 * k_critical
lam = w0 / (gamma * k)
length_nm = 1 / k / nano
time_h = 1 / (B_gamma * k**4) / hour
amplitude, tolerance = 0.2, 4e-5
meshes = (49, 73, 109)
runs = {n: evolve(n, amplitude, lam, tolerance) for n in meshes}
fine_time_run = evolve(meshes[0], amplitude, lam, tolerance / 4)
for times, states in list(runs.values()) + [fine_time_run]:
    assert resolution(states[-1]) <= LIMIT
    drift = abs(mean_height(states[-1]) - mean_height(states[0]))
    assert drift < 1e-3 * abs(states[-1][0].imag)
stop_times = [runs[n][0][-1] for n in meshes]
assert stop_times[0] < stop_times[1] < stop_times[2]
time_change = abs(fine_time_run[0][-1] - stop_times[0])
assert time_change < 0.01

# Coarse and fine groove tips at the coarse mesh's stopping time.
times, states = runs[meshes[-1]]
depth_fine = float(CubicSpline(times, [-q[0].imag for q in states])(stop_times[0]))
curv_fine = float(CubicSpline(times, [-geometry(q)[3][0] for q in states])(
    stop_times[0]))
coarse = runs[meshes[0]][1][-1]
depth_difference = abs(-coarse[0].imag / depth_fine - 1)
curv_difference = abs(-geometry(coarse)[3][0] / curv_fine - 1)
assert depth_difference < 5e-3
assert curv_difference < 2e-2

print(f"Young modulus {young/giga:.0f} GPa; Poisson ratio {poisson:.2f}")
print(f"remote stress {stress0/giga:.1f} GPa; surface energy {gamma:.1f} J/m^2")
print(f"B*gamma {B_gamma:.1e} m^4/s; w0 {w0:.4e} J/m^3")
print(f"critical wavelength {2*PI/k_critical/nano:.1f} nm")
print(f"chosen wavelength {2*PI/k/nano:.1f} nm; lam {lam:.5f}")
print(f"length unit {length_nm:.2f} nm; time unit {time_h:.4f} h")
print(f"initial amplitude {amplitude:.2f} /k = {amplitude*length_nm:.2f} nm")
print(f"time-step tolerance {tolerance:.1e} /k; curvature limit {LIMIT:.2f}")
print(f"max stress difference from Airy solution {airy_error:.2e} sigma0")
print(f"energy shape derivative: Airy {dU:.7f}, surface {dU_surface:.7f} (scaled)")
for mode, error in response_rows:
    print(f"short-wave response, mode {mode}: relative error {error:.4f}")
print("cycloid: ds*curvature, b, tip stress/sigma0, max error/tip stress")
for row in cycloid_rows:
    print(f"  {row[0]:.2f}  {row[1]:.5f}  {row[2]:.4f}  {row[3]:.2e}")
print("linear growth: k/k_critical, measured scaled rate, predicted scaled rate")
for row in growth_rows:
    print(f"  {row[0]:.2f}  {row[1]:.6f}  {row[2]:.6f}")
print(f"mean-height drift, dt=0.0050: {drifts[0]:.3e} /k")
print(f"mean-height drift, dt=0.0025: {drifts[1]:.3e} /k")
print(f"free-energy rate {energy_rate:.7f}; minus dissipation {-dissipation:.7f} (scaled)")
print("mesh runs: N, accepted steps, stop time, depth*k, curvature/k, drift*k")
for n, (tt, ss) in runs.items():
    drift = mean_height(ss[-1]) - mean_height(ss[0])
    print(f"  {n:3d} {len(tt)-1:4d} {tt[-1]:.5f} {-ss[-1][0].imag:.5f} "
          f"{-geometry(ss[-1])[3][0]:.4f} {drift:.2e}")
print(f"N={meshes[0]} stop-time change at tolerance/4: {time_change:.2e} time units")
print(f"N={meshes[0]} versus N={meshes[-1]}, same time: "
      f"depth difference {depth_difference:.2e}")
print(f"N={meshes[0]} versus N={meshes[-1]}, same time: "
      f"curvature difference {curv_difference:.2e}")
print(f"N={meshes[-1]}: time, depth*k, curvature/k, tip stress/sigma0, ds*curvature")
for fraction in (0, 0.5, 0.8, 0.95, 1):
    i = int(np.argmin(abs(times - fraction * times[-1])))
    q = states[i]
    print(f"  {times[i]:.4f} {-q[0].imag:.5f} {-geometry(q)[3][0]:.4f} "
          f"{surface_stress(q)[0]:.4f} {resolution(q):.4f}")
final = states[-1]
za, _, _, kap = geometry(final)
print(f"linear amplitude at final time {amplitude*np.exp((4*lam-1)*times[-1]):.5f} /k")
print(f"final maximum surface angle {np.degrees(np.max(abs(np.angle(za)))):.2f} degrees")
print(f"final groove depth {-final[0].imag*length_nm:.2f} nm")
print(f"final groove radius {length_nm/abs(kap[0]):.2f} nm")
print(f"final tip stress {surface_stress(final)[0]*stress0/giga:.3f} GPa")
print(f"stopping time {times[-1]*time_h:.4f} h")
print("ALL CHECKS PASSED")
```

Output:

```
Young modulus 100 GPa; Poisson ratio 0.25
remote stress 1.0 GPa; surface energy 1.0 J/m^2
B*gamma 1.0e-32 m^4/s; w0 4.6875e+06 J/m^3
critical wavelength 335.1 nm
chosen wavelength 446.8 nm; lam 0.33333
length unit 71.11 nm; time unit 0.7103 h
initial amplitude 0.20 /k = 14.22 nm
time-step tolerance 4.0e-05 /k; curvature limit 0.25
max stress difference from Airy solution 9.48e-14 sigma0
energy shape derivative: Airy -1.4373765, surface -1.4373782 (scaled)
short-wave response, mode 12: relative error 0.0357
short-wave response, mode 24: relative error 0.0177
cycloid: ds*curvature, b, tip stress/sigma0, max error/tip stress
  0.25  0.59140  3.8948  1.32e-05
  0.50  0.68466  5.3423  5.32e-04
  1.00  0.76167  7.3917  4.04e-03
linear growth: k/k_critical, measured scaled rate, predicted scaled rate
  0.65  0.538451  0.538462
  0.75  0.333331  0.333333
  0.85  0.176470  0.176471
  1.10  -0.090909  -0.090909
mean-height drift, dt=0.0050: 3.282e-07 /k
mean-height drift, dt=0.0025: 9.319e-08 /k
free-energy rate -0.1154247; minus dissipation -0.1155041 (scaled)
mesh runs: N, accepted steps, stop time, depth*k, curvature/k, drift*k
   49  630 1.03666 0.44016 1.8901 5.75e-07
   73 1048 1.16744 0.49383 2.7960 4.70e-07
  109 1739 1.25573 0.54393 4.1459 5.16e-07
N=49 stop-time change at tolerance/4: 9.20e-04 time units
N=49 versus N=109, same time: depth difference 2.10e-05
N=49 versus N=109, same time: curvature difference 8.67e-03
N=109: time, depth*k, curvature/k, tip stress/sigma0, ds*curvature
  0.0000 0.20000 0.2000 1.3895 0.0116
  0.6282 0.33327 0.9079 2.0183 0.0533
  1.0048 0.42928 1.7667 2.6027 0.1049
  1.1929 0.50670 3.0983 3.3027 0.1858
  1.2557 0.54393 4.1459 3.7636 0.2499
linear amplitude at final time 0.30396 /k
final maximum surface angle 30.14 degrees
final groove depth 38.68 nm
final groove radius 17.15 nm
final tip stress 3.764 GPa
stopping time 0.8920 h
ALL CHECKS PASSED
```
